# Negative-U centres at the pinned Fermi level and missing spin resonance: test program

```python
"""
Result under test: a negative-U centre whose Fermi level is pinned at the
midpoint of its two transition levels is singly occupied with probability
    f1 = 1 / (1 + exp(|U| / 2kT)).
Symbols: U = effective correlation energy (negative here), T = temperature,
D+, D0, D- = centre with 0, 1, 2 electrons, mu = Fermi level,
offset = mu minus midpoint, U_C = bare repulsion, W = relaxation energy of D0,
N = density of centres. The one-electron level is the zero of energy.
Energies are in eV, temperatures in K, densities in cm^-3.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gammaln, lambertw

KB = const.k / const.e
U_ABS = 0.7            # rough, As2Se3-like
N_CENTRES = 1e18       # rough, generous
T_GLASS = 450.0        # rough
N_LIMIT = 1e15         # rough detection limit, broad line, low temperature
U_BARE, W_RELAX = 0.5, 0.6
SIGMA_U = 0.1
SOFT_RATIO = 2.0       # vibration frequency of D+ and D- over that of D0


def f1_formula(temp, u_signed=-U_ABS):
    return 1 / (1 + np.exp(-u_signed / (2 * KB * temp)))


def four_states(temp, u_signed, offset=0.0, zeeman=0.0):
    """Explicit sum over spin occupations: ln Z, single fraction, mean n."""
    mu = u_signed / 2 + offset
    z = single = number = 0.0
    for up, down in product((0, 1), repeat=2):
        n = up + down
        energy = u_signed * up * down - zeeman * (up - down)
        weight = np.exp(-(energy - mu * n) / (KB * temp))
        z += weight
        single += weight * (n == 1)
        number += weight * n
    return np.log(z), single / z, number / z


# Occupation formula against the explicit sum, for both signs of U
for temp in (77, 200, 300, 450, 1500):
    for u in (-U_ABS, U_ABS):
        assert np.isclose(four_states(temp, u)[1], f1_formula(temp, u),
                          rtol=1e-9)


# Bare repulsion plus classical lattice coordinate; mu found from neutrality
def lattice_road(temp, soft_ratio=1.0):
    q = np.linspace(-4, 6, 8001)

    def weights(mu):
        result = []
        for n, spin_states in ((0, 1), (1, 2), (2, 1)):
            energy = W_RELAX * q**2 - 2 * W_RELAX * n * q + U_BARE * (n == 2)
            if n == 1:
                energy = energy + (soft_ratio**-2 - 1) * W_RELAX * (q - 1)**2
            boltz = np.exp(-(energy - mu * n) / (KB * temp))
            result.append(spin_states * boltz.sum())
        return np.array(result)

    def imbalance(mu):
        w = weights(mu)
        return (w[2] - w[0]) / w.sum()

    mu = brentq(imbalance, -1.2, -0.7, xtol=1e-14)
    w = weights(mu)
    return mu, w[1] / w.sum()


u_effective = U_BARE - 2 * W_RELAX
assert np.isclose(u_effective, -U_ABS)
mu_lattice, f1_lattice = lattice_road(300)
assert abs(mu_lattice - (-W_RELAX + u_effective / 2)) < 1e-8
assert np.isclose(f1_lattice, f1_formula(300), rtol=1e-6)
s300 = np.exp(-U_ABS / (2 * KB * 300))
f1_soft = lattice_road(300, SOFT_RATIO)[1]
assert np.isclose(f1_soft, SOFT_RATIO * s300 / (1 + SOFT_RATIO * s300),
                  rtol=1e-5)

# Quantized lattice vibration: free energies by diagonalization
quantum, size = 0.03, 400
free = []
for n in (0, 1, 2):
    diagonal = quantum * np.arange(size) + U_BARE * (n == 2)
    coupling = -n * np.sqrt(W_RELAX * quantum) * np.sqrt(np.arange(1, size))
    levels = eigh_tridiagonal(diagonal, coupling, eigvals_only=True)
    low = levels.min()
    free.append(low - KB * 300 * np.log(
        np.exp(-(levels - low) / (KB * 300)).sum()))
half_cost = free[1] - (free[0] + free[2]) / 2
assert abs(half_cost - U_ABS / 2) < 1e-7

# Canonical count with exactly one electron per centre on average
centres, t_hot = 20000, 1500.0
pairs = np.arange(centres // 2 + 1)
log_w = (gammaln(centres + 1) - 2 * gammaln(pairs + 1)
         - gammaln(centres - 2 * pairs + 1)
         + (centres - 2 * pairs) * np.log(2) + pairs * U_ABS / (KB * t_hot))
w_pairs = np.exp(log_w - log_w.max())
f1_canonical = ((centres - 2 * pairs) * w_pairs).sum() / (
    centres * w_pairs.sum())
assert np.isclose(f1_canonical, f1_formula(t_hot), rtol=2e-3)

# The midpoint gives the largest spin fraction; law away from the midpoint
best = minimize_scalar(lambda d: -np.log(four_states(300, -U_ABS, d)[1]),
                       bounds=(-0.1, 0.13), method="bounded",
                       options={"xatol": 1e-8})
assert abs(best.x) < 1e-5
f1_off = four_states(300, -U_ABS, 0.1)[1]
assert np.isclose(f1_off, s300 / (np.cosh(0.1 / (KB * 300)) + s300),
                  rtol=1e-9)

# Pinning against added charge of 0.1 electron per centre
added = 0.1
shift_neg, shift_pos = [
    brentq(lambda d: four_states(300, u, d)[2] - 1 - added, 0, 0.6)
    for u in (-U_ABS, U_ABS)]
assert np.isclose(shift_neg, KB * 300 * np.arctanh(added), rtol=1e-4)
assert shift_pos > 50 * shift_neg

# Activation energy and magnetic response from the explicit sum
t1, t2 = 299.0, 301.0
activation = -KB * np.log(four_states(t2, -U_ABS)[1]
                          / four_states(t1, -U_ABS)[1]) / (1 / t2 - 1 / t1)
assert np.isclose(activation, U_ABS / 2, rtol=1e-4)
kt_hot = KB * t_hot
h = 0.05 * kt_hot
ln_z = [four_states(t_hot, -U_ABS, 0, b)[0] for b in (-h, 0, h)]
response = kt_hot * (ln_z[0] - 2 * ln_z[1] + ln_z[2]) / h**2
assert np.isclose(response, f1_formula(t_hot) / kt_hot, rtol=1e-3)
peak = minimize_scalar(lambda t: -np.log(four_states(t, -U_ABS)[1] / t),
                       bounds=(1000, 8000), method="bounded")
y_peak = 1 + lambertw(np.exp(-1)).real
assert np.isclose(peak.x, U_ABS / (2 * KB * y_peak), rtol=1e-4)


# Smallest |U| that keeps the spins below the detection limit
def smallest_u(temp):
    root = brentq(lambda u: np.log(
        N_CENTRES * four_states(temp, -u)[1] / N_LIMIT), 0.01, 1.5)
    assert np.isclose(root, 2 * KB * temp * np.log(N_CENTRES / N_LIMIT - 1))
    return root


u_min_300, u_min_glass = smallest_u(300), smallest_u(T_GLASS)


# Gaussian spread of U, every centre kept at its own midpoint (worst case)
def spread_fraction(temp, soft_ratio=1.0):
    u = np.linspace(-U_ABS - 1.2, -U_ABS + 1.2, 40001)
    density = np.exp(-(u + U_ABS)**2 / (2 * SIGMA_U**2))
    f = expit(u / (2 * KB * temp) + np.log(soft_ratio))
    return (density * f).sum() / density.sum()


gain_300 = spread_fraction(300) / f1_formula(300)
assert np.isclose(gain_300, np.exp(SIGMA_U**2 / (8 * (KB * 300)**2)),
                  rtol=2e-3)
combined = N_CENTRES * spread_fraction(T_GLASS, SOFT_RATIO)
assert combined < N_LIMIT

# Further neglected effects
permittivity, field = 10.0, 0.34
spacing = (N_CENTRES * 1e6)**(-1 / 3)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity * spacing)
mu_b = const.physical_constants["Bohr magneton"][0] / const.e
zeeman = mu_b * field
zeeman_change = (four_states(300, -U_ABS, 0, zeeman)[1]
                 / four_states(300, -U_ABS)[1] - 1)
band_states, band_distance = 1e20, 0.9
carriers = band_states * np.exp(-band_distance / (KB * T_GLASS))
assert carriers < 1e-3 * N_CENTRES * f1_formula(T_GLASS)

print(f"|U| = {U_ABS:.2f} eV; U_C = {U_BARE:.2f} eV; W = {W_RELAX:.2f} eV")
print(f"density of centres N = {N_CENTRES:.1e} cm^-3")
print(f"glass transition = {T_GLASS:.0f} K")
print(f"detection limit = {N_LIMIT:.1e} cm^-3")
print("T (K) | kT (eV) | |U|/2kT | f1 | D0 (cm^-3) | f1 for U=+0.7 eV")
for temp in (77, 200, 300, 400, T_GLASS):
    f = f1_formula(temp)
    print(f"{temp:.0f} | {KB*temp:.5f} | {U_ABS/(2*KB*temp):.3f} | {f:.3e}"
          f" | {N_CENTRES*f:.3e} | {f1_formula(temp, U_ABS):.7f}")
print(f"limit / D0 density at 300 K = "
      f"{N_LIMIT/(N_CENTRES*f1_formula(300)):.0f}")
print(f"limit / D0 density at glass transition = "
      f"{N_LIMIT/(N_CENTRES*f1_formula(T_GLASS)):.2f}")
print(f"f1 at 300 K, lattice quadrature = {f1_lattice:.4e}")
print(f"half pair-breaking cost, quantized lattice = {half_cost:.5f} eV")
print(f"f1 at {t_hot:.0f} K: canonical count {f1_canonical:.5f}, "
      f"formula {f1_formula(t_hot):.5f}")
print(f"activation energy of f1 near 300 K = {activation:.5f} eV")
print(f"susceptibility peak: y = {y_peak:.4f}, T = {peak.x:.0f} K")
print(f"smallest |U| below limit at 300 K = {u_min_300:.3f} eV")
print(f"smallest |U| below limit at glass transition = {u_min_glass:.3f} eV")
print(f"fraction light must convert to reach limit = "
      f"{N_LIMIT/N_CENTRES:.1e}")
print(f"Fermi shift, {added:.1f} electron added per centre, 300 K: "
      f"U<0 {1e3*shift_neg:.2f} meV, U>0 {1e3*shift_pos:.1f} meV")
print(f"f1 at 300 K, 0.1 eV off midpoint = {f1_off:.3e}")
print(f"spread of U = {SIGMA_U:.2f} eV: f1 gain at 300 K = {gain_300:.2f}")
print(f"D0 with spread at 300 K = {N_CENTRES*spread_fraction(300):.2e} cm^-3")
print(f"D0 with spread at 77 K = {N_CENTRES*spread_fraction(77):.2e} cm^-3")
print(f"D0 with spread at glass transition = "
      f"{N_CENTRES*spread_fraction(T_GLASS):.2e} cm^-3")
print(f"frequency ratio r = {SOFT_RATIO:.1f}: f1 at 300 K = {f1_soft:.3e}")
print(f"D0 frozen at glass transition, spread and r = {combined:.2e} cm^-3")
print(f"mean spacing = {spacing*1e9:.1f} nm; relative permittivity = "
      f"{permittivity:.0f}; Coulomb energy = {1e3*coulomb:.1f} meV")
print(f"Zeeman energy g=2, {field:.2f} T = {1e6*zeeman:.1f} ueV; "
      f"relative change of f1 at 300 K = {zeeman_change:.1e}")
print(f"band states = {band_states:.0e} cm^-3, edge {band_distance:.1f} eV "
      f"from mu: carriers at {T_GLASS:.0f} K = {carriers:.1e} cm^-3")
print("all good")
```

Printed output:

```
|U| = 0.70 eV; U_C = 0.50 eV; W = 0.60 eV
density of centres N = 1.0e+18 cm^-3
glass transition = 450 K
detection limit = 1.0e+15 cm^-3
T (K) | kT (eV) | |U|/2kT | f1 | D0 (cm^-3) | f1 for U=+0.7 eV
77 | 0.00664 | 52.748 | 1.236e-23 | 1.236e-05 | 1.0000000
200 | 0.01723 | 20.308 | 1.515e-09 | 1.515e+09 | 1.0000000
300 | 0.02585 | 13.539 | 1.319e-06 | 1.319e+12 | 0.9999987
400 | 0.03447 | 10.154 | 3.892e-05 | 3.892e+13 | 0.9999611
450 | 0.03878 | 9.026 | 1.203e-04 | 1.203e+14 | 0.9998797
limit / D0 density at 300 K = 758
limit / D0 density at glass transition = 8.32
f1 at 300 K, lattice quadrature = 1.3190e-06
half pair-breaking cost, quantized lattice = 0.35000 eV
f1 at 1500 K: canonical count 0.06252, formula 0.06252
activation energy of f1 near 300 K = 0.35000 eV
susceptibility peak: y = 1.2785, T = 3177 K
smallest |U| below limit at 300 K = 0.357 eV
smallest |U| below limit at glass transition = 0.536 eV
fraction light must convert to reach limit = 1.0e-03
Fermi shift, 0.1 electron added per centre, 300 K: U<0 2.59 meV, U>0 311.1 meV
f1 at 300 K, 0.1 eV off midpoint = 5.510e-08
spread of U = 0.10 eV: f1 gain at 300 K = 6.49
D0 with spread at 300 K = 8.56e+12 cm^-3
D0 with spread at 77 K = 7.96e+06 cm^-3
D0 with spread at glass transition = 2.76e+14 cm^-3
frequency ratio r = 2.0: f1 at 300 K = 2.638e-06
D0 frozen at glass transition, spread and r = 5.51e+14 cm^-3
mean spacing = 10.0 nm; relative permittivity = 10; Coulomb energy = 14.4 meV
Zeeman energy g=2, 0.34 T = 19.7 ueV; relative change of f1 at 300 K = 2.9e-07
band states = 1e+20 cm^-3, edge 0.9 eV from mu: carriers at 450 K = 8.3e+09 cm^-3
all good
```
